A self-consistent phonon calculation near a structural transition may show two solutions, hysteresis and a jump of the order parameter. One must then decide whether to report a first-order transition with a latent heat, or to go on to a method that samples non-Gaussian displacements. For the $\phi^4$ models below, the jump comes from the Gaussian approximation. Mapping its free-energy branches shows which contribution produces it.

## The model and its Gaussian free energy

Each site has the potential $V(x)=-\tfrac a2x^2+\tfrac b4x^4$, with $a,b>0$. Harmonic coupling between sites has eigenvalues $\lambda_q\ge0$, with $\lambda_0=0$ because a uniform displacement costs no coupling energy. Lengths are in $\sqrt{a/b}$, energies and temperatures in $a^2/b$, stiffnesses in $a$, and $k_B=1$. The wells lie at $x=\pm1$, and the barrier is $1/4$. The treatment is classical except in the section on quantum motion, and the kinetic free energy, common to all branches, is omitted.

Self-consistent harmonic theory takes a Gaussian trial density with uniform centroid $u$ and mode variances $s_q$. The site variance is $s=\langle s_q\rangle_q$, where $\langle\cdot\rangle_q$ is the average over modes. The Gibbs–Bogoliubov inequality says that mean potential energy minus $T$ times trial entropy bounds the exact free energy from above. Since $\langle x^2\rangle=u^2+s$ and $\langle x^4\rangle=u^4+6u^2s+3s^2$, the bound per site is

$$f=v(u,s)+\tfrac12\langle\lambda_qs_q\rangle_q-\tfrac T2\langle\ln(2\pi e\,s_q)\rangle_q,$$

$$v=-\tfrac12(u^2+s)+\tfrac14(u^4+6u^2s+3s^2).$$

Define $\kappa=2\,\partial v/\partial s=-1+3u^2+3s$. Stationarity in $s_q$ reads $\kappa/2+\lambda_q/2-T/(2s_q)=0$, so

$$s_q=\frac{T}{\kappa+\lambda_q},\qquad s=T\,G(\kappa),\qquad G(\kappa)=\Big\langle\frac1{\kappa+\lambda_q}\Big\rangle_q .$$

Thus $\kappa$ is the trial on-site stiffness. Using $\langle\lambda_qs_q\rangle_q=T-\kappa s$, the two terms $\pm T/2$ cancel and

$$f=v-\tfrac12\kappa s+\tfrac T2\Big\langle\ln\frac{\kappa+\lambda_q}{2\pi T}\Big\rangle_q .$$

## The branches

With the widths optimized at each $u$, their first-order changes do not contribute to $f'(u)$. Only the explicit dependence remains:

$$f'(u)=u(-1+u^2+3s)=u(\kappa-2u^2).$$

So either $u=0$ or $\kappa=2u^2$. In the first case $\kappa=-1+3TG$; in the second $\kappa=-1+\tfrac32\kappa+3TG$. Solving for temperature gives

$$T_s(\kappa)=\frac{1+\kappa}{3G(\kappa)}\ \text{(symmetric)},\qquad T_b(\kappa)=\frac{1-\kappa/2}{3G(\kappa)}\ \text{(ordered)}.$$

Both start at $T_0=1/[3G(0)]$, which is zero if $G(0)$ diverges. The symmetric branch rises steadily with $\kappa$, because $G$ decreases.

## First contribution: the width responds to the centroid

If $s$ were frozen, $f'(u)=u(-1+3s)+u^3$. The cubic coefficient in this force is $+1$, and order would grow continuously from zero.

In the actual theory, moving the centroid outward stiffens the trial oscillator and narrows the density. Differentiating $\kappa=-1+3u^2+3TG(\kappa)$ gives

$$\frac{d\kappa}{du}=\frac{6u}{1+g},\qquad g=3T|G'(\kappa)|.$$

Where $G$ is smooth, integrating from $u=0$ gives $\kappa\simeq\kappa_0+3u^2/(1+g)$, with $\kappa_0$ the stiffness at $u=0$. Then

$$f'(u)\simeq\kappa_0u+\Big(\frac3{1+g}-2\Big)u^3,\qquad \frac3{1+g}-2=1-\frac{3g}{1+g}=\frac{1-2g}{1+g}.$$

The bare anharmonicity contributes $+1$ and the width response $-3g/(1+g)$. They balance at $g=1/2$. What decides the order of the transition is the value of $g$ as $\kappa_0\to0$, at $T_0$, where the linear term vanishes. If $g>1/2$ there, the free energy bends downward away from $u=0$, and a jump preempts the continuous transition. A value $g>1/2$ reached only at larger $\kappa_0$ makes the cubic term negative but does not by itself imply a jump.

The same competition fixes stability on the ordered branch. There $\kappa-2u^2=0$, so

$$f''=u\Big(\frac{6u}{1+g}-4u\Big)=\kappa\,\frac{1-2g}{1+g}.$$

The trial stiffness $\kappa$ is therefore not the curvature of the free energy, and a positive $\kappa$ does not prove that an ordered solution is stable.

**Criterion for a fold.** Let $R=-G'/G$. Then

$$\frac{d\ln T_b}{d\kappa}=R(\kappa)-\frac1{2-\kappa}.$$

Write $y=1/(\kappa+\lambda_q)$, so that $R=\langle y^2\rangle/\langle y\rangle$. Since $d\langle y^n\rangle/d\kappa=-n\langle y^{n+1}\rangle$ and $\langle y^2\rangle^2\le\langle y\rangle\langle y^3\rangle$,

$$R'=\frac{\langle y^2\rangle^2-2\langle y\rangle\langle y^3\rangle}{\langle y\rangle^2}\le-\frac{\langle y^3\rangle}{\langle y\rangle}<0 .$$

Meanwhile $1/(2-\kappa)$ rises from $1/2$ to infinity. The ordered branch therefore folds back, once, if and only if $R(0^+)>1/2$. On this branch $g=3TGR=(1-\kappa/2)R$, so $g<1/2$ is the same condition as $dT_b/d\kappa<0$. The part with $\kappa$ above the fold is a minimum; the part below is the barrier.

**One crossing.** Between $T_0$ and $T_{\rm fold}$ the symmetric and ordered minima coexist. Near $T_0$ the barrier merges with $u=0$, so the ordered minimum is lower; near the fold it merges with the ordered minimum, which is then higher. Because $T_s(\kappa)>T_b(\kappa)$ and $T_s$ increases, the stiffnesses at equal temperature obey $\kappa_b>\kappa_s$. With all trial parameters stationary, $df/dT$ is minus the entropy, hence

$$\frac{d(f_b-f_s)}{dT}=\frac12\Big\langle\ln\frac{\kappa_b+\lambda_q}{\kappa_s+\lambda_q}\Big\rangle_q>0 .$$

The branches cross once, at $T_1$, and this slope is the entropy jump.

## Second contribution: one Gaussian cannot occupy two wells

For an isolated well $\lambda_q=0$ and $G=1/\kappa$, so $T_b=\kappa(2-\kappa)/6$. The fold is at $\kappa=1$, $T=1/6$, $u^2=1/2$.

At $u=0$ we have $f''=\kappa$, since $\kappa-2u^2$ reduces to $\kappa$ there. A normalizable Gaussian needs $\kappa>0$, so the symmetric solution stays locally stable at every $T>0$. It can lose to the ordered one only by a crossing.

As $T\to0$ the symmetric Gaussian keeps $s=1/3$ and covers the barrier, with energy $-1/6+1/12=-1/12$. The ordered one reaches $-1/4$ but occupies a single well. The exact partition function counts both wells, so the ordered solution misses a free energy $T\ln2$. At $T=0.005$ it lies above the exact free energy by $0.695\,T$, compared with $\ln2=0.693$.

At the crossing, $T_1=0.1228$:

| Solution | $u$ | $s$ | $\kappa$ |
|---|---:|---:|---:|
| ordered | 0.870 | 0.081 | 1.513 |
| symmetric | 0 | 0.429 | 0.286 |

The entropy jump is $\tfrac12\ln(1.513/0.2864)=0.832$. Multiplied by $T_1$ it gives $0.102$, the energy the symmetric Gaussian pays for being broad. The ordered solution has $g=0.161$ and curvature $1.513\times(1-0.322)/1.161=0.884$, well below its trial stiffness.

The exact density $e^{-V/T}/Z$ is even, so its centroid is zero, and its free energy is smooth for $T>0$. Neither the broken symmetry nor the jump is physical. To weigh the missing choice of well, use an equal mixture of Gaussians at $\pm u$. By parity it has the same mean potential as either component, and by concavity its entropy is larger when $u\ne0$. It therefore lies below the ordered branch. At $u=0$ it includes the symmetric Gaussian, so its optimum cannot lie above that branch either. At $T_1$ the free energies are

- either single Gaussian: $-0.1988$;
- optimized mixture: $-0.2836$;
- exact: $-0.2911$.

The mixture recovers $0.0848$ of the $0.0923$ deficit, about 92%. For the ordered Gaussian, the missing occupation of both wells is thus the dominant error. The symmetric Gaussian already covers both wells; its error is its shape.

## Third contribution: coupling between sites

**Infinite range.** Let the coupling energy be $\tfrac J2\sum_i(x_i-M)^2$, with $M$ the mean displacement. All modes except the uniform one have $\lambda_q=J$, so for infinitely many sites $G=1/(J+\kappa)$ and $R(0)=1/J$. The theory predicts a jump for $J<2$ and a continuous transition for $J\ge2$.

This model can be solved. The coupling energy equals $\tfrac J2\sum_ix_i^2-\tfrac{NJ}2M^2$. Writing $e^{NJM^2/2T}$ as a Gaussian integral over a field $m$ decouples the sites, and for $N\to\infty$ the minimum of

$$f(m)=\tfrac J2m^2-T\ln\int dx\,e^{-[V(x)+Jx^2/2-Jmx]/T}$$

dominates. Its condition is $m=\langle x\rangle_m$. For small $m$, $\langle x\rangle_m\simeq Jm\langle x^2\rangle_0/T$, so order can start at $T_c=J\langle x^2\rangle_0$.

At $J=1$ the site weight for $m=0$ is $e^{-x^4/4T}$. Substituting $t=x^4/4T$ gives $\langle x^2\rangle_0=2\sqrt T\,\Gamma(3/4)/\Gamma(1/4)$, hence $T_c=4[\Gamma(3/4)/\Gamma(1/4)]^2=0.457$. The numerical check finds $\langle x\rangle_m/m$ decreasing with $m$ at all sampled temperatures and fields, which leaves no second ordered solution there. The order parameter is $0.130$ at $0.99T_c$ and $0.013$ at $0.9999T_c$, a square-root onset.

Self-consistent harmonic theory instead gives a jump of $0.614$ at $T_1=0.364$, a temperature 20% below the exact $T_c$. At its $T_0$, $g=R(0)=1$, so the cubic force coefficient is $1-\tfrac32=-\tfrac12$. The exact site density at $m=0$ has a single peak. Two-peaked site densities are thus not required for the failure. At fixed centroid $u$ the exact force is $-u+u^3+3us+k_3$, where $k_3$ is the third cumulant of the site density, which a Gaussian lacks. At the exact $T_c$ the bare term and the exact width response add up to a cubic coefficient of $-0.22$, and the skewness term, $+0.51$, makes it positive. The Gaussian also overstates the width response, but the missing skewness is the larger error.

**Nearest neighbours.** For springs $C$ on a cubic lattice, $\lambda_q\simeq Cq^2$ at small $q$. The leading change of $G$ in three dimensions is

$$G(0)-G(\kappa)\simeq\frac{\kappa}{2\pi^2C}\int_0^\infty\frac{dq}{\kappa+Cq^2}=\frac{\sqrt\kappa}{4\pi C^{3/2}} .$$

Hence $|G'|\propto\kappa^{-1/2}$ and $R(0^+)$ diverges. However stiff the springs, long waves make the width response win close enough to $T_0$. To leading order for large $C$,

$$\frac{T_b}{T_0}\simeq1-\frac\kappa2+\varepsilon\sqrt\kappa,\qquad \varepsilon=\frac1{4\pi C^{3/2}G(0)} .$$

The maximum is at $\sqrt\kappa=\varepsilon$, so $u_{\rm fold}=\varepsilon/\sqrt2$. With $G(0)=0.2527/C$ this is $0.223/\sqrt C$. At $C=50$ it gives $0.0315$; the full branch gives $0.0316$.

| $C$ | $T_0$ | $T_1$ | $T_{\rm fold}$ | jump of $u$ at $T_1$ |
|---:|---:|---:|---:|---:|
| 1 | 1.319 | 1.390 | 1.398 | 0.322 |
| 10 | 13.189 | 13.250 | 13.256 | 0.093 |

The entropy jump falls from $0.022$ to $0.0002$ per site. Stiff coupling makes the jump small without removing it, while the coexistence window $T_{\rm fold}-T_0$ shrinks markedly only relative to $T_0$. The actual transition of this three-dimensional model is continuous and Ising-like; that is an established result, not derived or simulated here.

In one dimension $G=[\kappa(\kappa+4C)]^{-1/2}$, so $R(0^+)$ again diverges. At $C=1$ the theory predicts a jump to $u=0.761$ at $T_1=0.343$. The exact transfer operator gives a correlation length of $4.7$ sites at that temperature, so the chain is disordered.

## Fourth contribution: quantum motion

For the isolated well at $T=0$, let $h=\hbar b/(\sqrt m\,a^{3/2})$, where $m$ is now the mass. A Gaussian has kinetic energy $h^2/(8s)$, which replaces the entropy term. Stationarity in $s$ gives $\kappa=h^2/(4s^2)>0$, so the symmetric solution is again always locally stable.

On the ordered branch $u^2=1-3s$ and $\kappa=2-6s$, hence $s^2(2-6s)=h^2/4$. The left side is largest at $s=2/9$, where it equals $8/243$. The branch ends at $h^2=32/243$, or $h=0.363$, and crosses the symmetric one at $h=0.321$, with $u=0.731$. Diagonalization there gives an even ground state at $-0.084$, below the Gaussian energy $-0.048$, and a splitting of $0.066$ to the next level. At $T=0$ the theory thus still gives a false transition, now with $h$ as the control parameter.

## The decision

For a barrier of 10 meV, $a^2/b=40$ meV. The false transition of the isolated well then lies at 57 K, and the predicted jump of the cubic lattice with $C=1$ at 645 K. Neither jump should be reported as physical.

In a $\phi^4$-like calculation, follow the symmetric solution toward $\kappa\to0$, where $g\to R(0^+)$, and compare this limit with $1/2$. The limit must be that of the infinite lattice: in a finite cell the uniform mode makes $g$ diverge for any coupling. For $\lambda_q\simeq Cq^2$ in three or fewer dimensions the limit is infinite even then, so the theory always predicts a jump and the comparison does not separate cases. The stable ordered branch is no test, since $g<1/2$ there even at a false jump, as the value $0.161$ for the isolated well shows. If the limit exceeds $1/2$, the predicted jump rests on a Gaussian closure that omits the skewness of the site density and can overstate the width response, and non-Gaussian sampling is needed. This does not show that every jump in a real crystal is false: other anharmonic terms can produce a genuine one, and the criterion derived here does not cover them.

## Numerical output

The listing of the program is left out; the values it computed are these.

```
Units: energy and T in a^2/b, length sqrt(a/b), stiffness a
ISOLATED CLASSICAL WELL
fold temperature 0.166667, u there 0.70711
T=0.05: F ordered -0.20474, symmetric -0.12846, exact -0.24093
T=0.10: F ordered -0.19663, symmetric -0.17625, exact -0.27193
T=0.15: F ordered -0.20547, symmetric -0.22610, exact -0.31617
crossing temperature T1 = 0.122822
at T1: ordered u 0.86974, variance 0.08118, stiffness 1.51290
at T1: symmetric variance 0.42881, stiffness 0.28643
at T1: curvature f'' of ordered minimum 0.88357, g 0.16098
at T1: entropy jump 0.83215 k_B
at T1: F of both branches -0.19877
at T1: F two-Gaussian -0.28358, exact -0.29110
at T1: two-Gaussian centres +-0.8784, variance 0.0774
at T1: exact density ratio p(0)/p(1) 0.1306
(F ordered - F exact)/T at T=0.005: 0.69509; ln 2 = 0.69315
THREE-DIMENSIONAL NEAREST-NEIGHBOUR LATTICE (SCHA)
G(0) at C=1: 0.252731 1/a
C=1 a: T0 1.31893, T1 1.39010, fold 1.39808
   at T1: jump of u 0.32227, entropy jump 0.021918 k_B/site
C=10 a: T0 13.18925, T1 13.24998, fold 13.25593
   at T1: jump of u 0.09261, entropy jump 0.000200 k_B/site
C=50 a: u at fold 0.03158, stiff-lattice law 0.03149
ONE-DIMENSIONAL CHAIN, C = 1 a
SCHA fold 0.39332, SCHA T1 0.34305
at T1: SCHA u 0.76081, exact correlation length 4.690 sites
at T1: f SCHA -0.17552, f exact -0.21862 per site
INFINITE-RANGE MODEL, J = 1 a
SCHA T0 0.33333, T1 0.36421, fold 0.37500
SCHA jump of u at T1 0.61417
exact continuous transition at T = 0.45695
exact order parameter at 0.99 Tc 0.12971, at 0.9999 Tc 0.01300
QUANTUM WELL AT T = 0 (h dimensionless)
ordered branch ends at h 0.36289; branches cross at h 0.32113
at crossing: SCHA u 0.73062, SCHA energy -0.04787
at crossing: exact ground energy -0.08429, splitting 0.06603
CONVERSION: barrier 10 meV, a^2/b = 40 meV
isolated well T1 = 57.0 K
3D lattice, C=1 a: T1 = 645.3 K
all good
```
